# Coercive voltage and series resistance from two switching-current plateaus: verification in Python

```python
"""
Result under test: a ferroelectric capacitor switched through resistance R
has plateau current I = (V - Vc)/R if its film voltage stays at Vc.
Two plateaus then give R = (V2-V1)/(I2-I1) and Vc = V1 - R*I1.
V: open-circuit source voltage; v: film voltage; C: linear capacitance;
Q: charge of full polarization reversal; Va: activation voltage.
The check integrates the circuit, taken without inductance, with switching
current proportional to exp(-Va/v). Large Va approaches a constant threshold
voltage.
Internal units: V, mA, kohm, ns, pF, pC, pJ.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

# Given readings and the inference from them
V1, V2 = 3.0, 4.0
I1, I2 = 20.0, 40.0


def infer(current_1, current_2):
    resistance = (V2 - V1) / (current_2 - current_1)
    return resistance, V1 - resistance * current_1


R, Vc = infer(I1, I2)

# Rough typical values for a lead zirconate titanate film capacitor
thickness_nm = 200.0
side_um = 50.0
remanent_uC_cm2 = 25.0
relative_permittivity = 400.0
area_m2 = (side_um * 1e-6) ** 2
area_cm2 = area_m2 * 1e4
thickness_cm = thickness_nm * 1e-7
C = epsilon_0 * relative_permittivity * area_m2 / (thickness_nm * 1e-9) * 1e12
Q = 2 * remanent_uC_cm2 * area_cm2 * 1e6


def pulse(V, resistance, Va, v_ref=2.0, I_ref=20.0, leak=0.0, shaped=False):
    """Integrate one voltage step; leak is a conductance in mA/V.

    I_ref is the switching current at film voltage v_ref. The shaped option
    lets the moving wall length grow and then shrink during reversal.
    """
    def switching_current(v, q):
        exponent = Va * (1 / v_ref - 1 / max(v, 1e-3))
        fraction = min(max(q / Q, 0.0), 1.0)
        wall = 4 * (fraction + 0.01) * (1.01 - fraction) if shaped else 1.0
        return I_ref * wall * np.exp(np.clip(exponent, -700, 60))

    def during(t, y):
        v, q = y[0], y[1]
        total = (V - v) / resistance
        switched = switching_current(v, q)
        return [(total - switched - leak * v) / C, switched, total, v * total]

    def after(t, y):
        total = (V - y[0]) / resistance
        return [(total - leak * y[0]) / C, 0.0, total, y[0] * total]

    events = []
    for part in (0.1, 0.5, 0.9, 1.0):
        def reached(t, y, part=part):
            return y[1] - part * Q
        reached.terminal = part == 1.0
        reached.direction = 1
        events.append(reached)
    options = dict(method="Radau", rtol=1e-8, atol=1e-9)
    first = solve_ivp(during, (0, 5000), [0.0] * 4, events=events, **options)
    assert first.success and len(first.t_events[3]) == 1
    currents = [(V - first.y_events[k][0][0]) / resistance for k in range(3)]
    last = solve_ivp(after, (0, 20 * resistance * C), first.y[:, -1], **options)
    assert last.success
    return dict(I=currents[1], early=currents[0], late=currents[2],
                time=first.t[-1], charge=last.y[2, -1], energy=last.y[3, -1])


# Constant-threshold limit: inference from integrated pulses
steep = 2000.0
inferred = {}
runs = {}
for Va in (200.0, steep):
    runs[Va] = [pulse(V, 0.050, Va) for V in (V1, V2)]
    inferred[Va] = infer(runs[Va][0]["I"], runs[Va][1]["I"])
error_200 = abs(inferred[200.0][0] - R)
error_2000 = abs(inferred[steep][0] - R)
assert 8 < error_200 / error_2000 < 12
assert abs(inferred[steep][0] / R - 1) < 0.003
assert abs(inferred[steep][1] - Vc) < 0.005

# Duration, delivered charge and energy
charging_times = []
plateau_times = []
for V, run in zip((V1, V2), runs[steep]):
    plateau = (V - Vc) / R
    charging = R * C * np.log(V / (V - Vc))
    charging_times.append(charging)
    plateau_times.append(Q / plateau)
    assert abs(run["I"] / plateau - 1) < 0.003
    assert abs(run["time"] / (charging + Q / plateau) - 1) < 0.005
    assert abs(run["charge"] / (Q + C * V) - 1) < 1e-4
    assert abs(run["energy"] / (Q * Vc + C * V**2 / 2) - 1) < 0.003

# A deliberately large leakage leaves total current fixed but adds time
leaky = pulse(V1, R, steep, leak=1.0)
assert abs(leaky["I"] / I1 - 1) < 0.003
leaky_time = Q / (I1 - 1.0 * Vc)
assert abs((leaky["time"] - charging_times[0]) / leaky_time - 1) < 0.01

# Worst-case current readings, each wrong by two percent
reading_error = 0.02
d1, d2 = reading_error * I1, reading_error * I2
R_high, Vc_low = infer(I1 + d1, I2 - d2)
R_low, Vc_high = infer(I1 - d1, I2 + d2)
dR = R * (d1 + d2) / (I2 - I1)
dVc = R * d1 + I1 * dR
assert abs((R_high - R_low) / 2 / dR - 1) < 0.01
assert abs((Vc_high - Vc_low) / 2 / dVc - 1) < 0.01

# Activated switching: resistance bias from integrated pulses
activation_MV_cm = 1.0
Va_film = activation_MV_cm * 1e6 * thickness_cm
soft = [pulse(V, R, Va_film) for V in (V1, V2)]
R_soft, Vc_soft = infer(soft[0]["I"], soft[1]["I"])
v_soft = [V - R * run["I"] for V, run in zip((V1, V2), soft)]
bias = (v_soft[0] * v_soft[1] * np.log(soft[1]["I"] / soft[0]["I"])
        / Va_film / (soft[1]["I"] - soft[0]["I"]))
assert abs((R_soft - R) / bias - 1) < 0.01

# Another resistance and a moving film voltage fit the same two readings
R_alt = brentq(lambda r: Va_film * (1 / (V1 - I1 * r) - 1 / (V2 - I2 * r))
               - np.log(I2 / I1), 0.0, R)
v_alt_1, v_alt_2 = V1 - I1 * R_alt, V2 - I2 * R_alt
alt = dict(Va=Va_film, v_ref=v_alt_1, I_ref=I1)
alt_1 = pulse(V1, R_alt, **alt)["I"]
alt_2 = pulse(V2, R_alt, **alt)["I"]
assert abs(alt_1 / I1 - 1) < 1e-3 and abs(alt_2 / I2 - 1) < 1e-3

# Which further measurement separates the two descriptions better?
V3, R_added = 5.0, 0.050
const_third = (V3 - Vc) / R
const_added = (V1 - Vc) / (R + R_added)
assert abs(pulse(V3, R, steep)["I"] / const_third - 1) < 0.003
assert abs(pulse(V1, R + R_added, steep)["I"] / const_added - 1) < 0.003
alt_third = pulse(V3, R_alt, **alt)["I"]
alt_added = pulse(V1, R_alt + R_added, **alt)["I"]
change_third = alt_third / const_third - 1
change_added = alt_added / const_added - 1
assert abs(change_added) > 2 * abs(change_third)

# Flatness with changing wall length, and with uniform growth
shaped_steep = pulse(V1, R, steep, shaped=True)
shaped_soft = pulse(V1, R, Va_film, shaped=True)
rise_steep = 1 - shaped_steep["early"] / shaped_steep["I"]
rise_soft = 1 - shaped_soft["early"] / shaped_soft["I"]
assert abs(rise_steep) < 0.005 and rise_soft > 0.05
assert abs(soft[0]["early"] / soft[0]["late"] - 1) < 1e-3

# Sizes of other neglected effects, from rough typical inputs
leak_density_A_cm2 = 1e-5
leak_nA = leak_density_A_cm2 * area_cm2 * 1e9
inductance_nH = 50.0
inductive_time_ns = inductance_nH / (R * 1e3)
heat_capacity_J_cm3K = 2.7
heat_J_cm3 = Q * Vc * 1e-12 / (area_cm2 * thickness_cm)
heating_K = heat_J_cm3 / heat_capacity_J_cm3K
Vc_loss_percent_K = 0.2
Vc_heat_shift_mV = Vc * 1e3 * Vc_loss_percent_K / 100 * heating_K
breakdown_MV_cm = 1.0
coercive_MV_cm = Vc / thickness_cm * 1e-6
final_MV_cm = V2 / thickness_cm * 1e-6
assert final_MV_cm < breakdown_MV_cm


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


print(f"Readings: {I1:.0f} mA at {V1:.0f} V, {I2:.0f} mA at {V2:.0f} V")
show("Inferred series resistance", R * 1e3, "ohm")
show("Inferred coercive voltage", Vc, "V")
show("Film thickness (rough)", thickness_nm, "nm")
show("Electrode side (chosen)", side_um, "um")
show("Remanent polarization (rough)", remanent_uC_cm2, "uC/cm2")
show("Relative permittivity (rough)", relative_permittivity, "(no unit)")
show("Coercive field", coercive_MV_cm, "MV/cm")
show("Linear capacitance", C, "pF")
show("Switched charge", Q, "pC")
show("RC time", R * C, "ns")
for k, V in enumerate((V1, V2)):
    show(f"Initial current without inductance at {V:.0f} V", V / R, "mA")
    show(f"Charging time before plateau at {V:.0f} V", charging_times[k], "ns")
    show(f"Plateau duration at {V:.0f} V", plateau_times[k], "ns")
    show(f"Integrated time to full reversal at {V:.0f} V",
         runs[steep][k]["time"], "ns")
for Va in (200.0, steep):
    print(f"Integrated pulses, Va = {Va:.0f} V: R = {inferred[Va][0]*1e3:.3f}"
          f" ohm, Vc = {inferred[Va][1]:.4f} V")
show("Plateau duration at 3 V with 1 kohm leakage path", leaky_time, "ns")
show("Assumed error of each current reading", reading_error * 100, "%")
print(f"Worst-case R range: {R_low*1e3:.2f} to {R_high*1e3:.2f} ohm")
print(f"Worst-case Vc range: {Vc_low:.3f} to {Vc_high:.3f} V")
print(f"First-order errors: R {dR*1e3:.2f} ohm, Vc {dVc:.3f} V")
show("Activation field (rough)", activation_MV_cm, "MV/cm")
show("Activation voltage", Va_film, "V")
print(f"True R = {R*1e3:.0f} ohm with activation: apparent R = "
      f"{R_soft*1e3:.2f} ohm, apparent Vc = {Vc_soft:.3f} V")
show("Alternative R fitting the same readings", R_alt * 1e3, "ohm")
print(f"Alternative film voltages: {v_alt_1:.3f} V and {v_alt_2:.3f} V")
print(f"Alternative integrated plateaus: {alt_1:.3f} and {alt_2:.3f} mA")
print(f"At 5 V: constant Vc {const_third:.2f} mA, alternative "
      f"{alt_third:.2f} mA, difference {change_third*100:.2f} %")
print(f"At 3 V with 50 ohm added: constant Vc {const_added:.2f} mA, "
      f"alternative {alt_added:.2f} mA, difference {change_added*100:.2f} %")
print("Current rise from 10 % to 50 % reversal, changing wall length, "
      f"relative to 50 % value: Va = {steep:.0f} V {rise_steep*100:.2f} %, "
      f"Va = {Va_film:.0f} V {rise_soft*100:.2f} %")
show("Leakage density (rough)", leak_density_A_cm2, "A/cm2")
show("Leakage current", leak_nA, "nA")
show("Lead inductance (rough)", inductance_nH, "nH")
show("Inductive time L/R", inductive_time_ns, "ns")
show("Heat capacity (rough)", heat_capacity_J_cm3K, "J/(cm3 K)")
show("Heat per volume in one reversal", heat_J_cm3, "J/cm3")
show("Adiabatic heating per reversal", heating_K, "K", 3)
show("Loss of Vc on heating (rough)", Vc_loss_percent_K, "%/K")
show("Fall of Vc from this heating", Vc_heat_shift_mV, "mV", 2)
show("Film field after switching at 4 V", final_MV_cm, "MV/cm")
show("Breakdown field (rough)", breakdown_MV_cm, "MV/cm")
print("finished without a failed check")
```

Running it gives:

```
Readings: 20 mA at 3 V, 40 mA at 4 V
Inferred series resistance: 50 ohm
Inferred coercive voltage: 2 V
Film thickness (rough): 200 nm
Electrode side (chosen): 50 um
Remanent polarization (rough): 25 uC/cm2
Relative permittivity (rough): 400 (no unit)
Coercive field: 0.1 MV/cm
Linear capacitance: 44.27 pF
Switched charge: 1250 pC
RC time: 2.214 ns
Initial current without inductance at 3 V: 60 mA
Charging time before plateau at 3 V: 2.432 ns
Plateau duration at 3 V: 62.5 ns
Integrated time to full reversal at 3 V: 64.93 ns
Initial current without inductance at 4 V: 80 mA
Charging time before plateau at 4 V: 1.534 ns
Plateau duration at 4 V: 31.25 ns
Integrated time to full reversal at 4 V: 32.81 ns
Integrated pulses, Va = 200 V: R = 50.701 ohm, Vc = 1.9860 V
Integrated pulses, Va = 2000 V: R = 50.069 ohm, Vc = 1.9986 V
Plateau duration at 3 V with 1 kohm leakage path: 69.44 ns
Assumed error of each current reading: 2 %
Worst-case R range: 47.17 to 53.19 ohm
Worst-case Vc range: 1.915 to 2.075 V
First-order errors: R 3.00 ohm, Vc 0.080 V
Activation field (rough): 1 MV/cm
Activation voltage: 20 V
True R = 50 ohm with activation: apparent R = 57.68 ohm, apparent Vc = 1.846 V
Alternative R fitting the same readings: 41.11 ohm
Alternative film voltages: 2.178 V and 2.356 V
Alternative integrated plateaus: 20.000 and 40.000 mA
At 5 V: constant Vc 60.00 mA, alternative 61.29 mA, difference 2.15 %
At 3 V with 50 ohm added: constant Vc 10.00 mA, alternative 10.58 mA, difference 5.75 %
Current rise from 10 % to 50 % reversal, changing wall length, relative to 50 % value: Va = 2000 V 0.19 %, Va = 20 V 17.61 %
Leakage density (rough): 1e-05 A/cm2
Leakage current: 0.25 nA
Lead inductance (rough): 50 nH
Inductive time L/R: 1 ns
Heat capacity (rough): 2.7 J/(cm3 K)
Heat per volume in one reversal: 5 J/cm3
Adiabatic heating per reversal: 1.85 K
Loss of Vc on heating (rough): 0.2 %/K
Fall of Vc from this heating: 7.4 mV
Film field after switching at 4 V: 0.2 MV/cm
Breakdown field (rough): 1 MV/cm
finished without a failed check
```
